Error in Pb 6p spin-orbit splitting from scalar-relativistic partial waves, part 2

Spin-orbit coupling is added to a PAW data set for lead as a one-centre matrix between scalar-relativistic (SR) partial waves. How large is the error in the 6p splitting, how much of it comes from the behaviour at the nucleus, and how much do extra partial waves remove?

Rydberg units are used, c = 274.07. V is the fixed Dirac-LDA potential of neutral Pb, Z = 82, with a point nucleus. P and Q are the large and small radial components, M = 1 + (E − V)/c², μ = 1/M, b = 2Z/c² = 2.183·10⁻³ bohr, and the spin-orbit term is ξ σ·L with ξ = μ′/r. The quadratic form for l = 1 is

a_k[P] = ∫[μP′² + l(l+1)μP²/r² + VP²]dr + k∫μ(P²/r)′dr,

with k = −1 for SR, +1 for p1/2 and −2 for p3/2. Its n-th eigenvalue against ∫P² at fixed E in M is λ_n(E), with slope −q < 0. Levels E_n are roots of λ_n(E) = E; 6p is the fifth.

At the nucleus P ∝ r^s, with s = γ = 0.8012 for p1/2 and s = 1.6254 for SR. For b ≪ r ≪ 1/Z,

P_k/P_SR ≈ 1 + (k+1) b [1/(2r) − (Z/6) ln r],

whereas an energy shift ε gives a relative change estimated as −εr²/10. Forcing the SR shape on P for r < r₀ ≪ b, with P free outside and continuous, costs p1/2

ΔE = P(r₀)² (δ/b) · 2γ/(2γ + δ),

with δ = 0.2090.

The exact splitting is 110.725 mRy. First order gives 3ζ, with ζ = ∫ξP²dr = 29.762 mRy for the SR 6p function, an error of −19.4 %; p1/2 comes out 24.83 mRy and p3/2 3.39 mRy too high. Second order adds (k+1)²E₂. For p1/2 the contributions to 4E₂ are, in mRy:

2p, 3p, 4p, 5p: +4.96, +5.20, +6.30, +9.21
0 to 2 Ry above: −7.58
2 to 20 Ry above: −8.40
20 to 1000 Ry above: −13.73
over 1000 Ry above: −11.68

Higher orders add −9.10 mRy.

Larger r₀ and finite sets of partial waves need three facts. Let T be a subspace, λ_n^T(E) its n-th eigenvalue at fixed E, and E_n^T the root. The min–max principle defines λ_n as the minimum, over n-dimensional subspaces, of the largest Rayleigh quotient. Restricting the choice to T can only raise it: λ_n^T ≥ λ_n. The function λ_n^T(E) − E decreases strictly, with slope −(1+q), and at the exact root it equals λ_n^T(E_n) − λ_n(E_n) ≥ 0, so its zero lies at E_n^T ≥ E_n. The bound compares roots of the same n. The 6p level is the fifth root of its channel, so an approximate 6p level is an upper bound only if T has four roots below it, and enlarging T lowers a root only at fixed n.

Second, let T′ be T plus one function. Any (n+1)-dimensional subspace of T′ meets T in at least n dimensions, so its largest quotient is at least λ_n^T, and λ_(n+1)^T′ ≥ λ_n^T. If the added function creates a new lower root, the level being followed moves from index n to n + 1 and cannot fall.

Third, let T be everything orthogonal to four given functions, such as the SR core states. The span of the five lowest exact states contains a vector satisfying these four conditions, and its quotient is at most λ₅. So the lowest root of T lies at or below the exact 6p level. A valence-only basis that approached completeness in that sense would end below the Dirac level, and the second-order part of that drop is the missing core push, about 26 mRy for p1/2. For p1/2 the higher orders are not small and make the drop several times larger, so this figure is not an estimate of its size.

The scan over r₀ keeps the SR 6p shape inside r₀. Columns are r₀ in bohr, the numbers of lower roots for j = 1/2 and 3/2, the level errors in mRy, and the error of the splitting.

4.0·10⁻⁵   4,4   +0.003   +0.000   −0.00 %
1.34·10⁻⁴  4,4   +0.023   +0.000   −0.02 %
b          4,4   +1.41    +0.011   −1.26 %
0.01       4,4   +7.71    +0.35    −6.65 %
0.05       4,4   +29.94   +4.59    −22.9 %
0.25       2,2   +3.02    −0.43    −3.1 %
1.0        1,1   +35.12   +6.46    −25.9 %
2.5        0,0   +19.69   +2.08    −15.9 %

The spaces are nested, so with four lower roots the errors are positive and rise with r₀; the program asserts this up to 0.01 bohr, and the row at 0.05 bohr obeys it too. The whole region r < b, where the exponents 0.80 and 1.63 apply, costs 1.41 mRy on the p1/2 level and 1.3 % of the splitting, against 19.4 % for first order. The cost of the constraint grows mostly between b and 0.05 bohr, from 1.41 to 29.94 mRy, where ξP² has its weight; the b/r and logarithmic deformation derived above describes only the inner part of this range, r ≪ 1/Z ≈ 0.012 bohr. The behaviour at the nucleus is the inner end of that deformation and not, in energy terms, its main part. The rows are not additive shares of the first-order error: at 0.05 bohr the p1/2 error of 29.9 mRy exceeds the first-order 24.8 mRy. This is allowed, because a fifth root is not bounded by the quotient of one vector in the space. This space has lost most of the pull of the states over 1000 Ry, which reshape the function well inside 0.05 bohr. That loss alone does not account for the excess, since removing −11.68 from the second-order list still leaves 25.66 − 29.71 = −4.05 mRy, a downward shift. The constraint also changes the four lower states, and in this space they push the level up more strongly than the unconstrained core does, so the list cannot be carried over term by term. Beyond that radius lower roots disappear, no bound holds, the error is not monotonic, and at 0.25 bohr the p3/2 level falls below the exact one. The small error in that row comes without any theorem behind it.

Partial waves in a sphere

In PAW the all-electron function is ψ = ψ̃ + Σ_i (φ_i − φ̃_i)⟨p̃_i|ψ̃⟩, and the spin-orbit term enters as the one-centre matrix ⟨φ_i|ξ|φ_j⟩ σ·L, the same radial functions serving both spinor components and both values of j. If inside the sphere the smooth function equals its one-centre expansion, ψ̃ = Σ φ̃_i⟨p̃_i|ψ̃⟩, then ψ = Σ φ_i c_i there. The model used here is this limit: for r < R the function P lies in the span of the partial waves, for r > R it is free, and it is continuous at R, a kink being allowed since the form contains only first derivatives. It does not depend on the pseudization. It is an idealization, because in an actual data set the smooth remainder inside the sphere adds a freedom that depends on the projectors, and numbers for one or two partial waves will shift with it. The model keeps ξ outside the sphere, where for the chosen R = 2.5 bohr the share of ζ is 4·10⁻⁵. A partial wave is the regular solution inside R of the SR equation at energy ε, with ε chosen 0, 2, 6 and 14 Ry above the SR 6p level and added in that order. Core functions are the SR 2p to 5p states (−990.1, −230.0, −47.24, −6.290 Ry) cut at R. Columns are the level errors, the splitting in mRy and its error.

Valence waves only, no lower root:
1 wave    +19.69   +2.08   93.11    −15.9 %
2 waves   +11.99   +0.69   99.43    −10.2 %
3 waves   +6.30    −0.04   104.39   −5.7 %
4 waves   +4.69    −0.22   105.82   −4.4 %

With 5p added, one lower root:
1 wave    +29.22   +4.40   85.91    −22.4 %
2 waves   +23.18   +2.67   90.22    −18.5 %
3 waves   +20.14   +2.02   92.61    −16.4 %
4 waves   +17.61   +1.55   94.66    −14.5 %

With 2p to 5p added, four lower roots:
1 wave    +40.20   +9.42   79.94    −27.8 %
2 waves   +36.36   +7.10   81.46    −26.4 %
3 waves   +34.50   +6.24   82.47    −25.5 %
4 waves   +32.98   +5.61   83.36    −24.7 %

Each splitting is 110.725 plus the p3/2 error minus the p1/2 error, for instance 110.725 + 0.693 − 11.992 = 99.426. Within each block both levels fall as waves are added, as they must at a fixed number of lower roots, and in the last block they are upper bounds; both properties are asserted. One wave does better than first order on each level (19.69 against 24.83, 2.08 against 3.39) because its space contains the SR 6p function, the 6p root is its lowest, and the outer part can relax.

With valence waves alone, for this R and these four energies, the error of the splitting drops from 15.9 % to 10.2 % with the second wave, to 5.7 % with the third and to 4.4 % with the fourth, 4.9 mRy being left. The sequence changes with R and with the energies chosen, and since no bound holds it need not approach zero from one side: waves of higher energy can carry p1/2 below the exact level and reverse the sign of the error. The opposite can also happen. With a smaller sphere or closely spaced energies, four valence waves can span a core-like lower root, the 6p level is pushed up as when 5p is added, and the error grows again: the same four energies at R = 2.0 bohr give one lower root and about −13 %. The drop from 15.9 % to 4.4 % is not convergence to the Dirac function. The shape inside 0.01 bohr has not changed, and that constraint alone costs 7.7 mRy when everything else is exact. A reading consistent with the second-order list is that the valence-only level collects the downward terms from the low-lying states and largely omits two groups, the core push (+25.7 mRy at second order) and the pull of the states above 20 Ry (−25.4 mRy), which for lead nearly cancel. The core part is tested below; the omission of the high states is not tested separately, and the −9.10 mRy beyond second order is outside this account. That near equality is a computed property of this atom and is not derived here. The absence of a bound is visible in p3/2, which lies below the exact level from the third wave on, in the direction that the orthogonality argument predicts.

The other two blocks show the cancellation being undone. Putting 5p into the basis raises the one-wave p1/2 level by 29.22 − 19.69 = 9.53 mRy, close to the second-order 9.21 mRy, and the sign is fixed by interlacing. Interlacing keeps both levels from falling but does not fix the sign for their difference. In the computed rows p1/2 rises more than p3/2, and the 5p state makes the 6p splitting worse for each of the one to four valence waves tried, −18.5 % against −10.2 % for two. All four core states raise p1/2 by 40.20 − 19.69 = 20.51 and p3/2 by 9.42 − 2.08 = 7.34 mRy. If the shift is written A(k+1)² + B(k+1)³, then 4A + 8B = 20.51 and A − B = 7.34, so 12B = 20.51 − 29.38, B = −0.74 and A = 6.60 mRy, within 3 % of the second-order value 25.66/4 = 6.42 mRy. With the core present the basis error is seen without compensation: three extra waves recover 7.2 of 40.2 mRy.

A partial wave with the right shape

Let χ be the regular solution inside R of the p1/2 equation at the SR energy ε = −0.2699 Ry, which is 84 mRy away from the p1/2 level, so that the answer is not put in by hand. Inside R the exact function is χ(E) = χ(ε) + (E − ε)∂χ/∂ε + …, so the trial space contains a function with an error of first order in E − ε, and since the root is stationary the energy error is of second order. The same wave helps p3/2. To first order in the coupling the regular solution at fixed ε is φ + (k+1)η with one function η; χ is φ + 2η and the p3/2 solution is φ − η = (3φ − χ)/2, which lies in the span of φ and χ up to terms of second order in k + 1.

1 SR + χ             +0.32    +0.12    110.52   −0.19 %
2 SR + χ             +0.005   −0.015   110.70   −0.02 %
2p–5p + 2 SR + χ     +0.007   +0.46    111.17   +0.41 %

Two functions, one SR and one Dirac, give −0.19 %, where two SR functions gave −10.2 %. The program asserts that the p1/2 error is below a fifth of the first-order error in all three sets and that the last set is an upper bound on both levels. The further drop from 0.32 to 0.005 mRy suggests that the second SR wave supplies the missing energy derivative, which by the εr²/10 estimate has little weight where SR and Dirac shapes differ; this attribution is a conjecture. Adding the core now hardly moves p1/2, from 0.005 to 0.007 mRy. The coupling to a core function n is ⟨n|H − E|ψ⟩, which vanishes for any n when ψ is an exact eigenfunction, so an accurate p1/2 function must show this insensitivity. Small couplings to four functions alone do not prove accuracy; the evidence is the third row, where the level is an upper bound and lies within 0.007 mRy of the exact one. The p3/2 level moves from −0.015 to +0.46 mRy, so its function is correct only to the lower order stated above, and the −0.02 % in the second row still contains a cancellation of about half a mRy. The third row, whose levels are both bounds, is the safer measure of what the basis achieves: about 0.4 % on the splitting, now with the opposite sign because the remaining error sits in p3/2.

These figures hold for a free atom in a fixed spherical, spin-unpolarized potential. In a self-consistent calculation the contracted p1/2 density alters the screening, and in a solid the 6p amplitude inside the sphere and the band energy relative to the partial-wave energies change, so the values in mRy do not carry over. The exponents, the radius b and the form of the deformation depend only on Z and hold also when an exchange field that stays finite at the nucleus is present, since it is negligible there against 2Z/r.

Numbers as computed

```
Z = 82, Z alpha = 0.59838, c = 274.0720, b = 2.1833e-03 bohr
R = 2.5 bohr, nuclear radius Rn = 1.3436e-04 bohr, SCF electrons = 82.00000
bare nucleus 2p1/2: splines -1915.36244, Sommerfeld -1915.36244 Ry
bare nucleus 2p3/2: splines -1720.40317, Sommerfeld -1720.40317 Ry
6p1/2: E = -0.354282 Ry (ODE -0.354282); exponent 0.8012, numerical 0.8026
6p SR: E = -0.269932 Ry (ODE -0.269932); exponent 1.6254, numerical 1.6256
6p3/2: E = -0.243557 Ry (ODE -0.243557); exponent 1.9084, numerical 1.9082
p1/2 Q/P near origin: formula 3.0101, numerical 3.0054
zeta = 29.7617 mRy, -dE/dk = 29.7620 mRy
share of zeta: r<b 0.0112, r<0.05 bohr 0.9558, r>R 0.00004
Dirac splitting = 110.725 mRy = 1.5065 eV
first order 3 zeta = 89.285 mRy = 1.2148 eV, error -19.36 %
first-order level errors: p1/2 +24.826, p3/2 +3.387 mRy
second-order coefficient: sum -3.9326, finite difference -3.9330 mRy
p1/2 second order from 2p,3p,4p,5p (mRy): +4.960 +5.199 +6.299 +9.206
p1/2 second order, states 0 to 2 Ry above: -7.584 mRy
p1/2 second order, states 2 to 20 Ry above: -8.403 mRy
p1/2 second order, states 20 to 1000 Ry above: -13.729 mRy
p1/2 second order, states 1000 to inf Ry above: -11.679 mRy
p1/2 beyond second order: -9.096 mRy
finite nucleus p1/2 exponents: P 1.9983, Q 0.9991; splitting change -0.0557 mRy
columns: lower roots(j=1/2,3/2), err p1/2, err p3/2, splitting (mRy), error (%)
SR shape inside 4.000e-05 bohr: 44 +0.0034 +0.0000 110.722 -0.00
SR shape inside 1.344e-04 bohr: 44 +0.0230 +0.0000 110.702 -0.02
SR shape inside 2.183e-03 bohr: 44 +1.4102 +0.0113 109.326 -1.26
SR shape inside 1.000e-02 bohr: 44 +7.7118 +0.3478 103.361 -6.65
SR shape inside 5.000e-02 bohr: 44 +29.9394 +4.5889 85.374 -22.89
SR shape inside 2.500e-01 bohr: 22 +3.0173 -0.4329 107.275 -3.12
SR shape inside 1.000e+00 bohr: 11 +35.1210 +6.4554 82.059 -25.89
SR shape inside 2.500e+00 bohr: 00 +19.6918 +2.0785 93.112 -15.91
r0 = 4.000e-05: |P| = 2.0238e-04 bohr^-1/2, formula 3.4676e-06, numerical 3.3690e-06 Ry
r0 = 1.344e-04: |P| = 5.4671e-04 bohr^-1/2, formula 2.5306e-05, numerical 2.3005e-05 Ry
log-derivative penalty d = 0.20896
SR 2p..5p levels (Ry): -990.106 -229.996 -47.241 -6.290
partial-wave energies above SR 6p (Ry): 0 2 6 14
SR x1: 00 +19.6918 +2.0785 93.112 -15.91
SR x2: 00 +11.9915 +0.6930 99.426 -10.20
SR x3: 00 +6.2975 -0.0395 104.388 -5.72
SR x4: 00 +4.6873 -0.2226 105.815 -4.43
5p + SR x1: 11 +29.2202 +4.4020 85.907 -22.41
5p + SR x2: 11 +23.1771 +2.6707 90.219 -18.52
5p + SR x3: 11 +20.1373 +2.0231 92.611 -16.36
5p + SR x4: 11 +17.6102 +1.5468 94.661 -14.51
2p-5p + SR x1: 44 +40.2029 +9.4224 79.944 -27.80
2p-5p + SR x2: 44 +36.3595 +7.0952 81.461 -26.43
2p-5p + SR x3: 44 +34.4972 +6.2392 82.467 -25.52
2p-5p + SR x4: 44 +32.9768 +5.6132 83.361 -24.71
SR x1 + Dirac p1/2: 00 +0.3225 +0.1174 110.520 -0.19
SR x2 + Dirac p1/2: 00 +0.0054 -0.0149 110.705 -0.02
2p-5p + SR x2 + Dirac p1/2: 44 +0.0069 +0.4563 111.174 +0.41
```
